# Free-energy H-theorem for electrons coupled to a bath: a three-state model of a two-subband Si inversion layer

## General statement

Let a finite number of one-electron states $i$ have fixed energies $\varepsilon_i$ and occupations $0<f_i<1$. The system is uniform and no driving field acts. A bath at temperature $T$ causes transitions $i\to j$ with rate $w_{ij}$, so that

$$\frac{df_i}{dt}=-\sum_j\,(R_{ij}-R_{ji}),\qquad R_{ij}=w_{ij}f_i(1-f_j). \tag{1}$$

The rates obey detailed balance,

$$w_{ij}\,e^{-\varepsilon_i/kT}=w_{ji}\,e^{-\varepsilon_j/kT}, \tag{2}$$

and every state can be reached from every other through a chain of allowed transitions. Equation (1) conserves $N=\sum_i f_i$. The chemical potential $\mu$ is chosen so that the Fermi function $f_i^0=[e^{(\varepsilon_i-\mu)/kT}+1]^{-1}$ has the same $N$. Define

$$\Omega[f]=\sum_i\left\{(\varepsilon_i-\mu)f_i+kT\left[f_i\ln f_i+(1-f_i)\ln(1-f_i)\right]\right\} \tag{3}$$

and $\Delta\Omega=\Omega[f]-\Omega[f^0]$. Then the following statements hold.

**(a) Monotonic decrease.** $d\Omega/dt\le 0$, with equality only at $f=f^0$.

**(b) Relative entropy.**

$$\Delta\Omega=kT\sum_i\left[f_i\ln\frac{f_i}{f_i^0}+(1-f_i)\ln\frac{1-f_i}{1-f_i^0}\right]\ge0. \tag{4}$$

**(c) Decay near equilibrium.** Write $\delta_i=f_i-f_i^0$ and let the linearised equation be $d\delta/dt=-C\delta$. Let $\lambda_1$ be the lowest nonzero eigenvalue of $C$. The quadratic part of $\Delta\Omega$,

$$Q=\frac{kT}{2}\sum_i\frac{\delta_i^2}{f_i^0(1-f_i^0)}, \tag{5}$$

obeys $Q(t)\le Q(0)\,e^{-2\lambda_1t}$ under the linearised equation. For the full equation (1) and any $0<\epsilon<\lambda_1$, there is a neighbourhood of $f^0$ from which $\Delta\Omega(t)\le\Delta\Omega(0)\,e^{-2(\lambda_1-\epsilon)t}$.

## The model and its solution

Take one spin orientation and one valley of an inversion layer with two subbands. Keep two states of the lower subband, with opposite in-plane wavevectors $\pm k$ and energy zero, and the state at the bottom of the upper subband, with energy $\Delta>0$. Their occupations are $f_+$, $f_-$ and $f_2$. The rates are

- $w$ from the upper state to each lower state;
- $rw$ from each lower state to the upper one, with $r=e^{-\Delta/kT}$;
- $w_e$ between the two lower states, in either direction.

These rates satisfy (2). Set $N=1$, that is, one electron on average in the three states.

Three states are the fewest that can show a difference between $\lambda_1$ and a faster rate. A connected system of $n$ states has one zero eigenvalue and $n-1$ nonzero ones, so two states leave a single decay rate.

Define $q=\sqrt{1+8r}$, which lies between 1 and 3. The equilibrium is

$$f_2^0=\frac{q-1}{q+3},\qquad f_\pm^0=\frac{2}{q+3},\qquad \mu=kT\ln\frac{2}{q+1}. \tag{6}$$

Two variables describe the deviation: the population deviation $u=f_2-f_2^0$ and the direction imbalance $d=f_+-f_-$. The upper state sits at its band minimum and has zero velocity, so the current is proportional to $d$. For starting values $u_0$ and $d_0$, the solution of the full nonlinear equation is

$$u(t)=\frac{u_0e^{-\lambda_ut}}{D(t)},\qquad d(t)=\frac{d_0e^{-\lambda_dt}}{D(t)},\qquad D(t)=1+\frac{9-q^2}{8q}\,u_0\left(1-e^{-\lambda_ut}\right), \tag{7}$$

with the two nonzero eigenvalues of $C$

$$\lambda_u=qw,\qquad \lambda_d=2w_e+\frac{(q-1)\,w}{2}. \tag{8}$$

Hence $\lambda_1=\min(\lambda_u,\lambda_d)$. The population mode is the slower one when $w_e>(q+1)w/4$; below this value of $w_e$ the direction mode is.

The quadratic part of $\Delta\Omega$ is

$$\frac{Q}{kT}=A_uu^2+A_dd^2,\qquad A_u=\frac{q(q+3)^2}{4(q^2-1)},\qquad A_d=\frac{(q+3)^2}{8(q+1)}. \tag{9}$$

## Numbers

The temperature is 300 K. The model uses an assumed energy difference $\Delta$ of 30 meV, an assumed rate $w$ of 1.0 ps⁻¹ and an assumed rate $w_e$ of 2.0 ps⁻¹. The results below belong to this model.

| Quantity | Value |
|---|---|
| $r$ | 0.313 |
| $q$ | 1.87 |
| $f_2^0$ | 0.179 |
| $f_\pm^0$ | 0.410 |
| $\mu$ | −9.36 meV |
| $\lambda_u$ | 1.87 ps⁻¹ |
| $\lambda_d$ | 4.44 ps⁻¹ |
| value of $w_e$ at which $\lambda_u=\lambda_d$ | 0.718 ps⁻¹ |

The assumed $w_e$ lies above the crossing value, so $\lambda_1=\lambda_u$. The time constant $1/(2\lambda_1)$ of the free-energy bound is 0.267 ps.

**Start A** has both a population deviation and a current: $f_+=$ 0.45, $f_-=$ 0.15, $f_2=$ 0.4. The next table gives the solution (7) and the free energy (4) computed from it. The fifth column is $Q$ under the linearised equation, and the last is its bound from statement (c).

| $wt$ | $f_2$ | $f_+-f_-$ | $\Delta\Omega/kT$ | $Q/kT$, linearised | $Q(0)e^{-2\lambda_1t}/kT$ |
|---|---|---|---|---|---|
| 0 | 0.400 | 0.300 | 0.297 | 0.309 | 0.309 |
| 1/4 | 0.313 | 0.0961 | 0.0819 | 0.0950 | 0.121 |
| 1/2 | 0.262 | 0.0311 | 0.0291 | 0.0344 | 0.0476 |
| 1 | 0.211 | 0.00332 | 0.00435 | 0.00513 | 0.00731 |
| 2 | 0.184 | 3.90 × 10⁻⁵ | 1.03 × 10⁻⁴ | 1.21 × 10⁻⁴ | 1.73 × 10⁻⁴ |

At the four later times of the table, the full $\Delta\Omega$ also lies below $\Delta\Omega(0)e^{-2\lambda_1t}$.

**Start B** carries no current: $f_2=$ 0.25 and $f_+=f_-=$ 0.375. It separates the free energy from the entropy, and the full decay from the quadratic one; both points are taken up in the comparison.

## Proof of the general statement

**Monotonic decrease.** Differentiating (3) gives

$$\frac{d\Omega}{dt}=\sum_ia_i\frac{df_i}{dt},\qquad a_i=\varepsilon_i-\mu+kT\ln\frac{f_i}{1-f_i}.$$

Insert (1) and exchange the names $i$ and $j$ in half of the sum:

$$\frac{d\Omega}{dt}=-\frac12\sum_{ij}(a_i-a_j)(R_{ij}-R_{ji}).$$

Detailed balance gives $w_{ij}/w_{ji}=e^{(\varepsilon_i-\varepsilon_j)/kT}$ for each allowed pair. Therefore $R_{ij}/R_{ji}=e^{(a_i-a_j)/kT}$, and

$$\frac{d\Omega}{dt}=-\frac{kT}{2}\sum_{ij}(R_{ij}-R_{ji})\ln\frac{R_{ij}}{R_{ji}}\le0, \tag{10}$$

where the sum runs over allowed pairs. Each term $(x-y)\ln(x/y)$ is positive unless $x=y$. Equality thus requires $a_i=a_j$ for all allowed pairs and, by connectedness, for all states. The occupations then form a Fermi function. Its particle number increases strictly with its chemical potential, so the conserved $N$ makes it $f^0$.

**Relative entropy.** From the Fermi function, $\varepsilon_i-\mu=-kT\ln[f_i^0/(1-f_i^0)]$. Substitution in (3) gives

$$\Omega[f]=kT\sum_i\left[f_i\ln\frac{f_i}{f_i^0}+(1-f_i)\ln\frac{1-f_i}{1-f_i^0}\right]+kT\sum_i\ln(1-f_i^0).$$

At $f=f^0$ the first sum vanishes, so the second is $\Omega[f^0]$, and (4) follows. Each term of (4) vanishes together with its first derivative at $f_i=f_i^0$. Its second derivative, $kT/[f_i(1-f_i)]$, is positive, so the term is nonnegative. The same second derivative gives (5).

The choice of $\mu$ matters here. With a chemical potential that belongs to another particle number, (10) still holds, but the state in which the electrons come to rest differs from the reference Fermi function and keeps a positive relative entropy.

**Decay under the linearised equation.** Put $g_i=f_i^0(1-f_i^0)$. To first order $a_i=kT\,\delta_i/g_i$, and

$$R_{ij}-R_{ji}=k_{ij}\left(\frac{\delta_i}{g_i}-\frac{\delta_j}{g_j}\right),\qquad k_{ij}=w_{ij}f_i^0(1-f_j^0)=k_{ji}.$$

With $x_i=\delta_i/\sqrt{g_i}$ the linearised equation becomes $dx/dt=-Sx$, where $S$ is the real symmetric matrix defined by

$$x\cdot Sx=\frac12\sum_{ij}k_{ij}\left(\frac{x_i}{\sqrt{g_i}}-\frac{x_j}{\sqrt{g_j}}\right)^2\ge0. \tag{11}$$

$S$ is similar to $C$ and has the same eigenvalues. By connectedness, (11) vanishes only for $x_i\propto\sqrt{g_i}$. Particle conservation, $\sum_i\delta_i=\sum_i\sqrt{g_i}\,x_i=0$, makes $x$ orthogonal to this zero mode. Hence $x\cdot Sx\ge\lambda_1\,x\cdot x$. Since $Q=(kT/2)\,x\cdot x$,

$$\frac{dQ}{dt}=-kT\,x\cdot Sx\le-2\lambda_1Q, \tag{12}$$

which integrates to $Q(t)\le Q(0)e^{-2\lambda_1t}$.

**Decay under the full equation.** Let $P=-d\Omega/dt$ from (10). On the set of occupations with fixed $N$, both $P$ and $\Delta\Omega$ are smooth near $f^0$ and vanish there with their first derivatives. Their quadratic parts are $kT\,x\cdot Sx$ and $Q$, and the first is at least $2\lambda_1$ times the second. As $Q$ is positive definite, $P\ge2(\lambda_1-\epsilon)\Delta\Omega$ in some neighbourhood of $f^0$. Because $\Delta\Omega$ is strictly convex, the region $\Delta\Omega\le c$ lies inside this neighbourhood for small enough $c>0$. By (a) a trajectory that starts in the region stays there, and integration of $d\Delta\Omega/dt\le-2(\lambda_1-\epsilon)\Delta\Omega$ gives the claim.

## Proof of the model solution

For $N=1$ one has $f_++f_-=1-f_2$. Summing gains and losses of the upper state gives

$$\frac{df_2}{dt}=rw(1-f_2)^2-wf_2(1+f_2)=-w\left[(1-r)f_2^2+(1+2r)f_2-r\right]. \tag{13}$$

The discriminant of the bracket is $(1+2r)^2+4r(1-r)=1+8r=q^2$. With $r=(q^2-1)/8$ the positive root is

$$f_2^0=\frac{q-1-2r}{2(1-r)}=\frac{4q-q^2-3}{9-q^2}=\frac{q-1}{q+3}.$$

The lower occupations are $(1-f_2^0)/2=2/(q+3)$. Their ratio $f_\pm^0/(1-f_\pm^0)=2/(q+1)$ equals $e^{\mu/kT}$, which proves (6).

Because $2(1-r)f_2^0+1+2r=q$, insertion of $f_2=f_2^0+u$ in (13) leaves

$$\frac{du}{dt}=-\lambda_uu-w(1-r)u^2. \tag{14}$$

The substitution $v=1/u$ turns this into the linear equation $dv/dt=\lambda_uv+w(1-r)$. Its solution is the first formula of (7), since $(1-r)/q=(9-q^2)/(8q)$. For $u_0=0$ the solution is $u=0$.

In the difference of the equations for $f_+$ and $f_-$ the Pauli factors of the elastic transitions cancel:

$$\frac{dd}{dt}=-d\left[2w_e+wf_2+rw(1-f_2)\right]=-d\left[\lambda_d+w(1-r)u\right]. \tag{15}$$

The value of $\lambda_d$ in (8) follows from $r+(1-r)f_2^0=(q-1)/2$. Differentiating $D$ gives $dD/dt=w(1-r)u_0e^{-\lambda_ut}=w(1-r)uD$. Thus $w(1-r)u=d(\ln D)/dt$, and (15) integrates to the second formula of (7).

The denominator cannot vanish. Since $u_0\ge-f_2^0$,

$$D\ge1-\frac{(3-q)(q-1)}{8q}>\frac78,$$

because $(3-q)(q-1)\le1$ and $q>1$.

Dropping the quadratic terms in (14) and (15) shows that $u$ and $d$ are separate modes with eigenvalues $\lambda_u$ and $\lambda_d$. The third eigenvalue is the zero that belongs to a change of $N$. The deviations are $\delta_2=u$ and $\delta_\pm=(-u\pm d)/2$. Insertion in (5) cancels the cross terms $ud$ and gives (9).

## Comparison with the general statement

**Monotonic decrease.** For the three states, (10) reads

$$\frac{1}{kT}\frac{d\Omega}{dt}=-w\sum_{\pm}\left[rf_\pm(1-f_2)-f_2(1-f_\pm)\right]\ln\frac{rf_\pm(1-f_2)}{f_2(1-f_\pm)}-w_e(f_+-f_-)\ln\frac{f_+(1-f_-)}{f_-(1-f_+)}.$$

Every transition contributes a nonpositive term. By (7) the occupations tend to (6), so the time integral of $-d\Omega/dt$ equals the initial $\Delta\Omega$. For start A this is 0.297 $kT$, or 7.67 meV.

**Free energy, not electron entropy.** Let $S_{\rm el}=-k\sum_i[f_i\ln f_i+(1-f_i)\ln(1-f_i)]$. From start B to equilibrium it falls from 1.89 $k$ to 1.82 $k$, while $\Omega$ decreases. The bath receives the energy $\Delta\,u_0$. If its entropy rises by this energy divided by $T$, the rise is 0.0823 $k$. The total entropy then increases by $\Delta\Omega(0)/T$, which is 0.0209 $k$.

**Decay rate.** Under the linearised equation,

$$\frac{Q(t)}{kT}=A_uu_0^2e^{-2\lambda_ut}+A_dd_0^2e^{-2\lambda_dt}\le\frac{Q(0)}{kT}e^{-2\lambda_1t}.$$

Equality holds at all times if the slower mode alone is excited. An admixture of the faster mode makes the inequality strict for $t>0$. Both cases of "at least as fast" therefore occur in the model.

**Prefactor of the full free energy.** If $d_0=0$ or $\lambda_d>\lambda_u$, equations (7) and (9) give for $u_0\ne0$

$$\lim_{t\to\infty}\frac{\Delta\Omega(t)}{kT}e^{2\lambda_ut}=\frac{A_uu_0^2}{\left[1+(9-q^2)u_0/(8q)\right]^2}. \tag{16}$$

For start B the limit is 0.02118, whereas $\Delta\Omega(0)/kT$ is 0.02088. The limit is the larger number, so at late times $\Delta\Omega(t)$ exceeds $\Delta\Omega(0)e^{-2\lambda_1t}$, although its exponential rate is $2\lambda_1$. The bound with prefactor one thus belongs to the quadratic form $Q$ under linearised dynamics. For the full free energy the margin $\epsilon$ in statement (c) accounts for the difference.